# Correlated telegraph dwells caused by a slow hidden trap

## The problem

A small silicon transistor with an SiO2 gate dielectric shows a current that jumps between two levels. A fast electron trap in the oxide causes the jumps. In level A the trap is empty and waits to capture an electron; in level B it is filled and waits to emit it. A second trap nearby is much slower. Its own current step is too small to resolve, but its charge changes the mean dwell of the fast trap in level A. Call the two states of this hidden trap 1 and 2.

While the hidden state is $i$, the dwells in A are independent and exponentially distributed with mean $\tau_i$, where $\tau_1=1$ ms and $\tau_2=9$ ms. The dwells in B are exponential with mean $\tau_e=3$ ms in both hidden states. Half of all A dwells, counted as events, begin in each hidden state.

Let $t$ be one A dwell and $t'$ the next A dwell, with one B dwell between them. Their correlation is

$$\rho=\frac{E[tt']-E[t]E[t']}{\mathrm{Var}(t)} ,$$

where the averages run over all events of a very long record.

(a) Find $\rho$ when the hidden trap is very slow.

(b) What fraction of the time must the hidden trap spend in each state?

(c) How does the correlation change when the hidden trap has a finite speed, and how does it decay with the number of cycles between the two dwells?

(d) How well does a record of about 1000 s determine $\rho$?

## A tempting solution

The hidden trap is so slow that it almost never switches between two successive A dwells. Both dwells therefore belong to the same hidden state. In that state they are independent, so

$$E[tt'\,|\,i]-E[t\,|\,i]\,E[t'\,|\,i]=\tau_i^2-\tau_i^2=0 .$$

The covariance is zero in state 1 and zero in state 2. Its average over the two states is zero, and so $\rho=0$.

## Where it fails

Each line is correct up to the last step. The covariance in the definition of $\rho$ is taken about the mean of the whole record, whereas the calculation took it about the mean of each hidden state. The two differ by a term that has been dropped. Let $\tau$ denote the mean dwell that applies to an event, a random quantity equal to $\tau_1$ or $\tau_2$. Adding and subtracting $E[\tau^2]$ gives

$$E[tt']-E[t]E[t']=\big(E[tt']-E[\tau^2]\big)+\big(E[\tau^2]-E[\tau]^2\big).$$

The first bracket is the average covariance within a hidden state, and it vanishes. The second is the variance of $\tau$ from event to event, and it does not. A dwell of 0.5 ms makes it likely that the hidden state is 1, and hence that the next dwell is also short. The dwells are independent for an observer who knows the hidden state, but not for one who sees the fast trap alone.

The tempting answer does have a domain. If the record is so short that the hidden trap never switches in it, the mean of the record is the mean of one state, and the expected correlation is zero apart from the small bias of a finite sample. The slow limit therefore needs two conditions: many fast cycles during each hidden residence, and many hidden residences in the record.

## (a) The slow limit

Let $w_1$ and $w_2=1-w_1$ be the event weights. The mean of $\tau$ over events is

$$m=w_1\tau_1+w_2\tau_2 .$$

The deviations from it are $\tau_1-m=-w_2(\tau_2-\tau_1)$ and $\tau_2-m=w_1(\tau_2-\tau_1)$, so the variance is

$$V=(w_1w_2^2+w_2w_1^2)(\tau_2-\tau_1)^2=w_1w_2(\tau_2-\tau_1)^2 ,$$

because $w_1+w_2=1$. As shown above, $V$ is the covariance of successive dwells.

The variance of a single dwell is larger, since a dwell also scatters about its own mean. For an exponential distribution $E[t^2|\tau]=2\tau^2$. With $E[\tau^2]=m^2+V$,

$$\mathrm{Var}(t)=2(m^2+V)-m^2=m^2+2V .$$

Hence

$$\rho=\frac{V}{m^2+2V}.$$

For equal weights, $m=(1+9)/2=5$ ms and $V=\tfrac14\cdot 8^2=16$ ms². Therefore

$$\rho=\frac{16}{25+32}=\frac{16}{57}=0.281 .$$

Direct numerical integration over the joint density of $t$ and $t'$ gives a covariance of 16.0000 ms², a variance of 57.0000 ms² and the same ratio.

The correlation is modest although the two means differ by a factor of nine. Of the variance of 57 ms², the amount $E[\tau^2]=41$ ms² is exponential scatter within the hidden states, which successive dwells do not share. They share the remaining 16 ms².

This sets a ceiling. With $x=V/m^2$ the result reads $\rho=x/(1+2x)$, which rises with $x$ and stays below $1/2$. For equal weights and $r=\tau_2/\tau_1$,

$$x=\left(\frac{r-1}{r+1}\right)^2<1 ,$$

so $\rho<1/3$. To approach $1/2$, the long dwells must be both rare and very long: a weight of 0.001 on a dwell $10^6$ times longer gives 0.49975. A correlation that exceeds $1/2$ by more than its statistical scatter would rule out this model of exponential dwells with a slowly varying mean. The bound holds for a very long record; near the ceiling, a finite record with few long dwells can scatter above it.

## (b) Event weight is not time weight

In hidden state $i$ one full cycle lasts $\tau_i+\tau_e$ on average. If the hidden trap spends a fraction $P_i$ of the time in state $i$, the number of A dwells begun there is proportional to

$$w_i\propto\frac{P_i}{\tau_i+\tau_e}.$$

The cycles last 4 ms and 12 ms. Equal event weights thus require $P_1:P_2=4:12$, or $P_1=1/4$ and $P_2=3/4$.

The distinction changes the answer. If the hidden trap instead spent equal times in its two states, with all dwell means held fixed, the weights would be

$$w_1=\frac{1/4}{1/4+1/12}=\frac34,\qquad w_2=\frac14 .$$

Then $m=\tfrac34\cdot1+\tfrac14\cdot9=3$ ms and $V=\tfrac{3}{16}\cdot64=12$ ms², and

$$\rho=\frac{12}{9+24}=0.364 .$$

The correlation rises although $V$ falls, because $m^2$ falls faster.

## (c) A hidden trap of finite speed

### Rates that respect equilibrium

The hidden switching rates cannot be chosen freely if both traps exchange electrons with one reservoir in equilibrium. If the hidden charge acts on the fast trap, the fast charge must act back on the hidden trap. Detailed balance expresses this: in equilibrium each transition is as frequent as its reverse.

Let $\pi_{Ai}$ and $\pi_{Bi}$ be the probabilities of the four joint states. A dwells begin in hidden state $i$ at the rate $\pi_{Bi}/\tau_e$, so equal event weights mean $\pi_{B1}=\pi_{B2}$. Balance between capture and emission, $\pi_{Ai}/\tau_i=\pi_{Bi}/\tau_e$, then gives

$$\pi_{A1}:\pi_{A2}:\pi_{B1}:\pi_{B2}=\tau_1:\tau_2:\tau_e:\tau_e=1:9:3:3 .$$

State 1 has the share $(1+3)/16=1/4$, as found in (b). Balance of the hidden transitions in level A requires $\tau_1k_{12}=\tau_2k_{21}$, and in level B it requires equal rates. The choices left are two dimensionless numbers $\alpha$ and $\beta$:

- in level A, the rate is $\alpha/\tau_1$ for $1\to2$ and $\alpha/\tau_2$ for $2\to1$;
- in level B, the rate is $\beta/\tau_e$ both ways.

In level A each transition is a hidden switch with probability $\alpha/(1+\alpha)$ and a capture otherwise, whatever the hidden state. The mean number of hidden switches in an A dwell is the ratio of these probabilities, $\alpha$. Likewise it is $\beta$ in a B dwell.

### Moments of the dwells

Define

$$L=\begin{pmatrix}1&-1\\-1&1\end{pmatrix},\qquad T=\begin{pmatrix}\tau_1&0\\0&\tau_2\end{pmatrix},\qquad S_\alpha=(I+\alpha L)^{-1}.$$

Let the fast trap enter A with hidden state $i$. The probability that it is still in A after a time $t$, with hidden state $j$, is the element $ij$ of $e^{-Gt}$, where

$$G=T^{-1}(I+\alpha L).$$

The first row of $G$ is $(1+\alpha,-\alpha)/\tau_1$: the diagonal element is the total rate of leaving A1, and the other is minus the rate from A1 to A2. The second row has the same form with $\tau_2$. Capture from hidden state $j$ has the rate $1/\tau_j$, so the density of dwells that last $t$ and end in state $j$ is $e^{-Gt}T^{-1}$.

Three integrals are needed. With $G^{-1}=S_\alpha T$,

$$\int_0^\infty e^{-Gt}T^{-1}dt=G^{-1}T^{-1}=S_\alpha ,$$

$$\int_0^\infty t\,e^{-Gt}T^{-1}dt=G^{-2}T^{-1}=S_\alpha T S_\alpha ,$$

$$\int_0^\infty e^{-Gt}\,\mathbf 1\,dt=G^{-1}\mathbf 1=S_\alpha\boldsymbol\tau ,$$

where $\mathbf 1=(1,1)^{\mathsf T}$ and $\boldsymbol\tau=T\mathbf 1=(\tau_1,\tau_2)^{\mathsf T}$. The first matrix carries the hidden state through an A dwell. The second does the same with the dwell time as a weight. The third gives the mean dwell for each starting state. Through a B dwell the hidden state is carried by $S_\beta$, by the first integral with both means equal to $\tau_e$.

The vectors $\mathbf 1$ and $\mathbf v=(1,-1)^{\mathsf T}$ satisfy $L\mathbf 1=0$ and $L\mathbf v=2\mathbf v$. Hence $S_\alpha\mathbf 1=\mathbf 1$ and $S_\alpha\mathbf v=s\mathbf v$, with

$$s=\frac1{1+2\alpha},\qquad \lambda=\frac{1}{(1+2\alpha)(1+2\beta)} ,$$

where $\lambda$ is the factor that $\mathbf v$ acquires in a full cycle $S_\alpha S_\beta$. These matrices are symmetric, so the row $\tfrac12\mathbf 1^{\mathsf T}$ is unchanged by a cycle: the event weights are $1/2$ at any hidden speed.

Write $\boldsymbol\tau=m\mathbf 1-d\mathbf v$ with $d=(\tau_2-\tau_1)/2$, so that $V=d^2$. The mean dwell is

$$E[t]=\tfrac12\mathbf 1^{\mathsf T}S_\alpha\boldsymbol\tau=\tfrac12\mathbf 1^{\mathsf T}\boldsymbol\tau=m .$$

For the second moment, integration by parts turns $t^2$ times the dwell density into $2t$ times the survival probability. This gives $2G^{-2}\mathbf 1=2S_\alpha TS_\alpha\boldsymbol\tau$, and with $\mathbf 1^{\mathsf T}S_\alpha T=\boldsymbol\tau^{\mathsf T}$,

$$E[t^2]=\boldsymbol\tau^{\mathsf T}S_\alpha\boldsymbol\tau=(m\mathbf 1-d\mathbf v)^{\mathsf T}(m\mathbf 1-sd\,\mathbf v)=2m^2+2sV ,$$

since $\mathbf 1^{\mathsf T}\mathbf 1=\mathbf v^{\mathsf T}\mathbf v=2$ and $\mathbf 1^{\mathsf T}\mathbf v=0$. The variance is $m^2+2sV$.

Now take an A dwell $t_0$ and the $n$-th A dwell after it, $t_n$. The first carries the time weight $S_\alpha TS_\alpha$. A B dwell follows, then $n-1$ full cycles, then the mean of the last dwell:

$$E[t_0t_n]=\tfrac12\mathbf 1^{\mathsf T}S_\alpha TS_\alpha\,S_\beta(S_\alpha S_\beta)^{n-1}S_\alpha\boldsymbol\tau
=\tfrac12\boldsymbol\tau^{\mathsf T}(S_\alpha S_\beta)^nS_\alpha\boldsymbol\tau=m^2+s\lambda^nV .$$

Subtracting $m^2$ and dividing by the variance gives

$$\rho_n=\frac{Vs\lambda^n}{m^2+2Vs},\qquad n\ge1 .$$

### Limits

For $\alpha,\beta\to0$ at fixed $n$, both $s$ and $\lambda^n$ tend to 1 and the result of (a) returns. For $\alpha\to\infty$ the hidden trap switches many times within one A dwell. Then $s\to0$, the variance falls to $m^2$, as for a single exponential of mean 5 ms, and the correlation vanishes.

A third limit separates two things that are easily confused. Keep $\alpha$ small and let $\beta\to\infty$, so that the hidden state is scrambled during each B dwell. Then $\lambda\to0$ and the correlation vanishes, yet the variance stays near 57 ms². A broad distribution of dwells does not by itself produce correlation; the hidden state must also be remembered from one dwell to the next. Shuffling shows the same. In a simulated sequence with $\alpha=\beta=0.05$ the correlation is 0.223, where the formula gives 0.222. After the same dwells are put in random order, it is $-0.0007$.

The B dwells show no correlation here. Emission has the rate $1/\tau_e$ in both hidden states, so the length of a B dwell does not depend on the hidden state in which it begins. At finite $\beta$ a long B dwell does make a hidden switch during it more likely, so two A dwells separated by a long B dwell are less correlated than two separated by a short one.

### Numbers

Take $\alpha=\beta=0.0005$. In level A the hidden rates are 0.5 s⁻¹ for $1\to2$ and 0.0556 s⁻¹ for $2\to1$; in level B they are 0.1667 s⁻¹ both ways. In state 1 the fast trap spends a quarter of its time in A, so the mean rate of leaving that state is $\tfrac14(0.5)+\tfrac34(0.1667)=0.25$ s⁻¹, a residence of 4 s. The residence in state 2 is 12 s. Each contains about 1000 fast cycles.

Here $s=1/1.001=0.9990$ and $\lambda=0.9980$, so

$$\rho_1=\frac{16(0.9990)(0.9980)}{25+32(0.9990)}=0.280 .$$

Finite speed lowers the slow limit by less than 0.001. The memory shows at larger lags: $\rho_{10}=0.275$, $\rho_{100}=0.230$ and $\rho_{1000}=0.038$. Since $\ln\lambda\approx-2(\alpha+\beta)=-0.002$, the correlation falls by a factor $e$ in about 500 cycles. At a mean cycle of 8 ms this is about 4 s, so the decay reveals the order of the time scale of a trap whose own step is not seen. It is not the relaxation time of the hidden trap in real time. The cycles last 4 ms in one state and 12 ms in the other, so the two leaving rates must be converted separately, and the relaxation time is $(1/4+1/12)^{-1}=3$ s.

The value at lag 1 is robust. To halve it, $\alpha=\beta$ must rise to 0.16, or about one hidden switch in three fast cycles.

## (d) What a finite record can tell

A record of 1000 s contains about 125 000 A dwells, but only about 60 hidden cycles of 16 s. The fraction of events in state 1 therefore differs from $1/2$ in any given record. Let $h_k$ be 1 if the $k$-th A dwell begins in state 1, and 0 otherwise. Its variance is $w_1w_2$, and its covariance over $n$ cycles is $w_1w_2\lambda^n$. For $N$ events, with $N(1-\lambda)\gg1$, the mean of $h_k$ has the variance

$$\sigma_w^2\approx\frac{w_1w_2}{N}\left(1+2\sum_{n=1}^\infty\lambda^n\right)=\frac{w_1w_2}{N}\,\frac{1+\lambda}{1-\lambda}.$$

With $N=124\,938$ and $1-\lambda=0.001997$ this gives $\sigma_w=0.045$.

The effect on $\rho$ follows from its slope. At $w_1=1/2$ the derivative of $V$ with respect to $w_1$ is $(1-2w_1)(\tau_2-\tau_1)^2=0$, while that of $m$ is $-(\tau_2-\tau_1)$. Thus

$$\frac{d\rho}{dw_1}=\frac{2mV(\tau_2-\tau_1)}{(m^2+2V)^2}=\frac{2\cdot5\cdot16\cdot8}{57^2}=0.394 .$$

The expected scatter is $0.394\times0.045=0.018$. In 200 simulated records of about this length (a fixed number of transitions, 997 s on average) the standard deviation is 0.017 and the mean correlation is 0.281. One such record thus gives $0.28\pm0.02$. Treating the 125 000 dwells as independent would suggest an error near $1/\sqrt N=0.003$, which is about six times too small.

## The model beside a real device

Millisecond dwells lie within the broad range, roughly microseconds to many seconds, over which random telegraph noise is recorded in small transistors. The factor of nine is a strong coupling. Suppose the hidden trap is filled in state 2, so that its charge raises the energy of an electron in the fast trap. If both traps are in equilibrium with one electron reservoir, as assumed in (c), the ratio of capture to emission time then grows by $e^{U/kT}$, where $U$ is the interaction energy. At 300 K,

$$U=kT\ln9=25.85\times2.197=56.8\ \text{meV}.$$

With a relative permittivity of about 3.9, two unscreened charges in SiO2 have this energy at a separation of 6.5 nm. If the channel is treated as a metal plane 1 nm from both traps, its image charge weakens the interaction and the separation must be 2.0 nm. These are electrostatic estimates that leave out the gate and the change of permittivity at the interface. They show that the traps must be close neighbours, and a charge so near the channel may well produce a visible current step of its own. If that step is resolved, the dwells can be sorted by hidden state, and the correlation within each group is zero in the slow limit.

Even for a very slow hidden trap, the result depends on the assumption of equal event weights: equal hidden times give 0.364 instead of 0.281. The hidden charge may also change the emission time. In the slow limit this leaves the correlation of A dwells unchanged if the event weights and the A means are held fixed, but it alters the time fractions found in (b) and makes the B dwells correlated as well.

Two effects of the measurement are smaller. If dwells shorter than 0.1 ms are missed, the mean correlation in the simulated records falls by 0.009, to 0.272. Most of this can be traced to lost events: a fraction $1-e^{-0.1}=9.5\%$ of A dwells is missed in state 1 but 1.1% in state 2. This lowers $w_1$ to about 0.478 and, by the slope above, $\rho$ by about 0.009. The estimate ignores the lengthening of dwells that merge across a missed event.

A slow temperature swing acts the other way, because it adds a variation of the mean that successive dwells share. For an activation energy of roughly 0.5 eV, a change of 1 K alters the logarithm of the dwell means by $0.5/(0.02585\times300)=0.064$. A temperature that alternates slowly between the two values $+1$ K and $-1$ K then raises the correlation from 0.281 to 0.282. A sinusoidal swing of the same amplitude has half the variance and raises it by about half as much. Both shifts are smaller than the scatter of 0.018 from one 1000 s record to the next. The numerical output below lists most of the values used here.

## Numbers as computed

```
A dwell means, hidden states 1 and 2: 1, 9 ms
B dwell mean: 3 ms
mean A dwell, quadrature: 5.0000 ms
covariance of successive A dwells, quadrature: 16.0000 ms^2
variance of A dwells, quadrature: 57.0000 ms^2
correlation, quadrature: 0.28070
correlation, slow-limit formula: 0.28070
equal weights, dwell ratio 1e6: correlation 0.33333
weight 0.001 on a 1e6 times longer dwell: 0.49975
equal hidden times: event weight of state 1 0.7500
equal hidden times: correlation 0.3636
alpha = beta = 0.0005
hidden rates in A, 1->2 and 2->1: 0.5000, 0.0556 1/s
hidden rate in B, both ways: 0.1667 1/s
hidden residence, 1 and 2: 4.000, 12.000 s
time fractions of hidden states: 0.2500, 0.7500
persistence per cycle lambda: 0.998003
correlation at lag 1: 0.28002
correlation at lag 10: 0.27503
correlation at lag 100: 0.22974
correlation at lag 1000: 0.03801
alpha = beta that halves the lag-1 correlation: 0.1617
alpha = beta = 0.05: formula 0.2222, simulated 0.2228
same dwells shuffled: correlation -0.0007
records: 200, mean length 997 s
mean number of A dwells per record: 124938
simulated records: mean correlation 0.2808
simulated records: standard deviation 0.0173
predicted scatter of event weight: 0.0447
slope d(rho)/d(w1): 0.3940
predicted scatter of correlation: 0.0176
dead time 0.1 ms: mean correlation 0.2723
mean change due to dead time: -0.0086
temperature: 300 K, thermal energy 25.85 meV
level shift for the dwell ratio: 56.80 meV
relative permittivity of SiO2 (rough input): 3.9
trap separation, unscreened: 6.50 nm
trap separation, metal plane at 1 nm: 1.96 nm
activation energy (rough input): 0.5 eV
log change of dwells for 1 K: 0.0645
correlation with slow +/-1 K swing: 0.2820
```
